# Does a warm electron box forget its energy levels?

**Student:** A gold nanocrystal sits in a gate oxide. It exchanges electrons with one electrode by weak tunnelling, and a gate sets its offset charge $n_g$, in units of electrons. With total capacitance $C$ and $E_C=e^2/2C$, having $n$ excess electrons costs $E_C(n-n_g)^2$. I take $E_C=$ 60 meV and $T=$ 300 K. The thermal energy is 25.9 meV, so surely the levels inside the crystal have blurred into a continuum and drop out?

**Lecturer:** Derive the result first, then we'll find the line where you used that. Write $t=k_BT/E_C$.

**Student:** The partition function is a sum of Gaussians, and Poisson summation turns it into

$$Z=\sum_n e^{-(n-n_g)^2/t}=\sqrt{\pi t}\,\Big[1+2\sum_{m\ge1}e^{-\pi^2m^2t}\cos(2\pi m n_g)\Big].$$

Differentiating the left side gives $\langle n\rangle=n_g+\tfrac t2\,\partial_{n_g}\ln Z$. To first order in $e^{-\pi^2t}$,

$$\langle n\rangle=n_g-A\sin(2\pi n_g),\qquad A=2\pi t\,e^{-\pi^2t}.$$

Here $t=$ 0.431 and $e^{-\pi^2t}=$ 0.0142, so the staircase has shrunk to a ripple of amplitude $A=$ 0.0385. A second derivative gives the variance, $\tfrac t2\,\partial_{n_g}\langle n\rangle$, which tends to $k_BT/2E_C$ as the ripple dies out.

**Lecturer:** Correct. Now look at your first sum. What is the weight of a given $n$?

**Student:** The Boltzmann factor of the charging energy.

**Lecturer:** And the electrons inside the crystal? For each $n$ they have a partition function of their own. You cancelled it, which is allowed if it doesn't depend on $n$. That is the assumption.

**Student:** A continuum at the electrode's Fermi level makes it independent of $n$. And a continuum is what I have when $k_BT$ is much larger than the level spacing.

**Lecturer:** Let's test that second claim. Take a model crystal with equally spaced spin doublets, a distance $\delta$ apart, no exchange interaction, and a ladder that extends without end in both directions. Put the electrode's Fermi level at zero energy, midway between two doublets, and count electrons from the state in which every level below zero is filled. What does it cost to add $N$ electrons of one spin, in the ground state?

**Student:** They fill $\delta/2$, $3\delta/2$ and so on, so $\sum_{j=1}^{N}(j-\tfrac12)\delta=\tfrac12\delta N^2$. But that is the ground state. My crystal is hot.

**Lecturer:** Shift every level label by $N$. The endless ladder maps onto itself, and each excitation of the $N$-electron state becomes an excitation of the zero-electron state with the same energy. So the thermal sum over excitations is a factor independent of $N$:

$$Z_N=W\,e^{-\delta N^2/2k_BT}.$$

Heating changes $W$, but $W$ cancels. The quadratic energy stays.

**Student:** Then spin will spoil it. Two electrons share a doublet, so the cost should alternate between even and odd $n$.

**Lecturer:** Let $n=n_\uparrow+n_\downarrow$ and $s=n_\uparrow-n_\downarrow$. The energy is

$$\tfrac12\delta\,(n_\uparrow^2+n_\downarrow^2)=\tfrac14\delta n^2+\tfrac14\delta s^2,$$

where $s$ has the parity of $n$. Sum over $s$ by the same Poisson formula:

$$\sum_s e^{-\delta s^2/4k_BT}=\sqrt{\frac{\pi k_BT}{\delta}}\,\Big[1+2\sum_{m\ge1}(-1)^{mn}e^{-\pi^2m^2k_BT/\delta}\Big].$$

This is where your thermal smearing acts. For an assumed spacing $\delta=$ 1 meV, the leading even-odd term carries the factor $e^{-\pi^2k_BT/\delta}=$ 1.55 × 10⁻¹¹¹. I drop it. The term $\tfrac14\delta n^2$ has no such factor.

**Student:** So heat removes the parity effect, but not the cost of climbing the ladder. What does that cost do to the ripple?

**Lecturer:** Complete the square:

$$E_C(n-n_g)^2+\tfrac14\delta n^2=E_*(n-\kappa n_g)^2+\text{const},$$

$$E_*=E_C+\tfrac14\delta,\qquad \kappa=\frac{E_C}{E_*}.$$

The constant depends on $n_g$ but not on $n$, so it leaves the probabilities alone. Your own result then applies with $E_*$ for $E_C$ and $\kappa n_g$ for $n_g$:

$$\langle n\rangle=\kappa n_g-A_*\sin(2\pi\kappa n_g),\qquad A_*=\frac{2\pi k_BT}{E_*}\,e^{-\pi^2k_BT/E_*}.$$

The variance now tends to $k_BT/2E_*$.

**Student:** You placed the Fermi level midway between two doublets. What if it sits elsewhere?

**Lecturer:** Then the ladder energy gains a term $\eta n$. Together with the charging energy it equals $E_C(n-n_g+\eta/2E_C)^2$ plus a constant, so it shifts the origin of $n_g$ and changes neither $E_*$ nor $\kappa$.

**Student:** Fine. Give me the first correction, then.

**Lecturer:** The small parameter is $\lambda=\delta/4E_C$. To first order $\kappa=1-\lambda$, and replacing $t$ by $\kappa t$ in $A$ gives $A_*=A\,[1+\lambda(\pi^2t-1)]$. Expanding the sine as well,

$$\Delta\langle n\rangle=-\lambda\Big[n_g+A(\pi^2t-1)\sin(2\pi n_g)-2\pi n_gA\cos(2\pi n_g)\Big].$$

This requires $\lambda$, $\lambda\pi^2t$ and $2\pi\lambda|n_g|$ to be small.

**Student:** There is no $\delta/k_BT$ in it. I was checking the wrong ratio.

**Lecturer:** You were checking the ratio that controls parity. The continuum result also needs $\delta$ to be small compared with $4E_C$. Now put in the numbers for the model crystal.

**Student:** $\lambda=$ 0.00417. I'll compare the formula with a direct sum over $n$, keeping the parity factor, and subtract the continuum result each time.

| $n_g$ | $\Delta\langle n\rangle$, first order | $\Delta\langle n\rangle$, direct sum |
|---|---|---|
| 1/4 | −0.00156 | −0.00155 |
| 10 | −0.0316 | −0.0317 |

At $n_g=1/4$ the shift is less than a twentieth of the ripple amplitude. At $n_g=10$ it is more than half of it!

**Lecturer:** Because the slope error accumulates. One period of the ripple now takes $1/\kappa=1+\lambda$ in $n_g$, so it is 0.417% longer.

**Student:** Then I'll calibrate the gate by the period and plot against $\kappa n_g$. That removes the accumulating part.

**Lecturer:** It does. The amplitude still differs: it grows by the fraction $\lambda(\pi^2t-1)$, which is 1.36% here. The ladder makes the box stiffer, and since $\pi^2t>1$, a stiffer box has a larger ripple.

**Student:** And if I warm the crystal further, to get rid of the levels for good?

**Lecturer:** Read the fraction again. It increases with $t$. The ripple itself shrinks, but its relative error grows, because $\delta$ enters through the exponent $\pi^2k_BT/E_*$.

**Student:** Suppose I fit the charging energy too. Then the corrected curve has the same form as the continuum one.

**Lecturer:** Yes, and the fit returns $E_*$. With the parity term dropped, a curve fitted with both the period and the charging energy free can't separate $\delta$ from $E_C$. To see the correction you need $E_C$, or the gate scale $n_g$, from an independent source.

**Student:** So for this model crystal the continuum assumption costs 0.417% in the period and 1.36% in the ripple amplitude, and both scale with $\delta/4E_C$.